# Why the Wannier Hamiltonian's gradient is not the full interband velocity

Take a GaAs/AlGaAs-like superlattice, build Wannier functions for its two lowest minibands, and compute the optical matrix element between them from the wavevector gradient of the Wannier Hamiltonian. In the example below, the thermally averaged square of that element comes out at 15% of its true value at 300 K for one choice of Wannier functions; other reasonable choices give values between zero and about 24%. The bands, band velocities and effective masses from the same Hamiltonian are all correct, so none of them reveals the fault.

## The belief and its appeal

The belief is that once $H(k)$ reproduces the bands, $\partial_kH/\hbar$ is the velocity matrix. It has a true core: the slope of a band is its velocity, and $H(k)$ contains the slopes. What is missing is information about where the basis functions sit and how they overlap under the position operator. Energies do not need it, but transitions do.

I write the derivation for one component $x$; each component in three dimensions has the same form. Let $|Rn\rangle$ be orthonormal Wannier functions spanning an isolated group of bands of a one-electron Hamiltonian $\mathcal H$. With cell phases, the Bloch sums and their periodic parts are

$$|\psi_{kn}\rangle=\sum_R e^{ikR}|Rn\rangle,\qquad |u_{kn}\rangle=e^{-ikx}|\psi_{kn}\rangle ,$$

with inner products of periodic parts taken over one cell. Define

$$H_{nm}(k)=\sum_R e^{ikR}\langle 0n|\mathcal H|Rm\rangle,\qquad A_{nm}(k)=\sum_R e^{ikR}\langle 0n|x|Rm\rangle .$$

The second matrix is also $i\langle u_n|\partial_ku_m\rangle$. Indeed, $i\partial_k$ acting on $e^{-ik(x-R)}|Rm\rangle$ brings down $x-R$. Collecting the cell integrals into one over all space gives $\sum_R e^{ikR}\langle0n|x-R|Rm\rangle$, and the subtracted $R$ drops out by orthogonality.

## The velocity matrix

The velocity operator is $v=(i/\hbar)[\mathcal H,x]$. It equals $p/m$ for a constant mass and a local potential, but the commutator is the general definition. With $H_k=e^{-ikx}\mathcal He^{ikx}$,

$$\partial_kH_k=-ixH_k+iH_kx=i[H_k,x],$$

so $\hbar v_{nm}=\langle u_n|(\partial_kH_k)|u_m\rangle$. This differentiates the operator. The gradient of the Wannier matrix also differentiates the basis. The product rule separates the two:

$$\hbar v_{nm}=\partial_kH_{nm}-\langle\partial_ku_n|H_k|u_m\rangle-\langle u_n|H_k|\partial_ku_m\rangle .$$

Because the group is spanned by eigenstates, $H_k$ does not lead out of it: $H_k|u_m\rangle=\sum_l|u_l\rangle H_{lm}$. From the definition of $A$, $\langle u_l|\partial_ku_m\rangle=-iA_{lm}$. Differentiating $\langle u_n|u_l\rangle=\delta_{nl}$ then gives $\langle\partial_ku_n|u_l\rangle=+iA_{nl}$. The two basis terms become $-iAH$ and $+iHA$, hence

$$\boxed{\hbar v=\partial_kH+i[H,A]}$$

Now let $U^\dagger HU$ be diagonal with entries $E_a$. Inserting $UU^\dagger=1$ between $H$ and $A$ gives

$$\hbar v_{ab}=(U^\dagger\partial_kH\,U)_{ab}+i(E_a-E_b)(U^\dagger AU)_{ab}.$$

For $a=b$ the second term vanishes, which is why the gradient gives correct band velocities. For two different energies it generally remains.

Masses do not expose the omission either. Expanding the finite matrix $H(k+\delta)$ to second order in $\delta$, nondegenerate perturbation theory gives

$$\frac{d^2E_a}{dk^2}=(U^\dagger\partial_k^2H\,U)_{aa}+2\sum_{b\ne a}\frac{|(U^\dagger\partial_kH\,U)_{ab}|^2}{E_a-E_b}.$$

Here the off-diagonal gradient is the right quantity, because it describes how the eigenvectors of a matrix turn. It is not thereby the velocity of an electron.

## A limit that needs no computation

Pull the wells so far apart that hopping vanishes. Then $H$ is independent of $k$ and its gradient is zero. Yet each well still has a ground state $s$ and an excited state $p$, and light polarized along $x$ still connects them. The formula gives $\hbar|v_{12}|=(E_2-E_1)|\langle s|x|p\rangle|$, entirely from the position term.

With 8 nm wells and 20 nm barriers (other parameters as below), the full element at $k=0$ is 0.2643 eV nm, and gap times on-site dipole gives the same four digits. The gradient is 0.15% of the full element for the projected Wannier functions described below. This small remainder depends on the trial functions and is almost entirely cancelled by the dipoles between different cells.

## Two coupled minibands

Now take 8 nm wells and 4 nm barriers, so that the period is $a=12$ nm. The barrier height is 0.25 eV, the mass $0.067\,m_e$, and the interfaces are smoothed over 0.3 nm. These are rough, round values for the conduction envelope, not an ab initio calculation. The Wannier functions are real, one even ($s$) and one odd ($p$) about the well centre. They are obtained by projecting the two minibands on Gaussian trial functions of width 2.5 nm. Reality and parity do not fix them: a rotation $e^{i\theta(k)\sigma_x}$ with $\theta$ odd and periodic in $k$ preserves both. Their on-site dipole, 2.11 nm, and the full element do not depend on this choice, but the split into gradient and position term below does; for other trial shapes the gradient at $k=0$ ranges from about −0.15 to −0.23 eV nm.

At $k=0$ the $s$–$p$ hoppings cancel in $H$, because they are odd in $R$. The bands there are pure $s$ and pure $p$, but the hoppings add in the gradient. Counting signs relative to the full element,

$$\hbar v_{12}=-0.1714+0.3918\approx0.220\ \text{eV nm},$$

or $3.35\times10^7$ cm/s. The gradient has the wrong sign and 78% of the right size. The table adds other wavevectors, with each entry rounded separately:

| $k$ | gradient (eV nm) | position term (eV nm) | full (eV nm) |
|---|---:|---:|---:|
| $0$ | −0.171 | +0.392 | 0.220 |
| $\pi/2a$ | −0.001 | +0.256 | 0.255 |
| $\pi/a$ | +0.114 | +0.192 | 0.305 |

At $\pi/2a$ almost the whole element comes from position. At the zone edge the nearest-neighbour part of the gradient has changed sign, since its phase factor is $\cos ka=-1$, and the two terms add.

For these functions, keeping only the on-site dipole is not a safe repair; among such $s,p$ pairs it is exact only for the one whose $A$ does not depend on $k$, the even and odd combinations of the maximally localized functions found below. It gives 0.154 eV nm at $k=0$, 30% below the full value, and 0.332 eV nm at the edge, 9% above it. The full element at $k=0$ is a partly cancelled sum, so small terms count. The dipole between neighbouring cells is only 0.157 nm, but it enters twice and supplies about three quarters of what is missing there; more distant cells supply the rest.

The full formula was tested against velocities computed directly from plane-wave states at $k=0.0371$, $0.2913$, $0.6137$ and $0.9219$ in units of $\pi/a$. The largest deviation of any matrix element was $5\times10^{-13}$ eV nm. For the gradient alone it was 0.39 eV nm.

The 15% quoted at the start is the ratio of the averages of $|v_{12}|^2$, weighted by the Boltzmann factor of the lower miniband. This squared element sets the strength of intersubband absorption; the frequency factors of a complete spectrum are not included in the average.

## Changing the Wannier functions

The gradient also depends on a choice that physics cannot depend on. A $k$-dependent unitary change $W(k)$ of the Bloch sums changes $A$ to

$$A'=W^\dagger AW+iW^\dagger\partial_kW .$$

In one dimension this freedom can remove every off-diagonal position element. Solve $\partial_kW=iAW$ with $W(0)=1$, which makes $A'=0$. Such a $W$ need not be periodic: with $G=2\pi/a$, $W(k+G)=W(k)M$ for a fixed unitary $M$. Write $M=Ve^{iGX}V^\dagger$ with $X$ diagonal and use $WVe^{-ikX}$ instead. The phases now cancel over one zone, so the new functions are proper Wannier functions, and their position matrix is $A'=X$, a constant diagonal matrix of centres.

These functions are maximally localized. The total spread $\sum_n(\langle x^2\rangle-\langle x\rangle^2)$ is a part fixed by the band group plus $\sum'|\langle0n|x|Rm\rangle|^2$, where the prime omits the centres. The second part is now zero. In the example the spread falls from 18.09 to 9.06 nm², and the difference, 9.03 nm², is the sum of the squared magnitudes of the removed elements.

Inversion symmetry ties the centres to the on-site dipole here. It makes the $s$–$s$ and $p$–$p$ position elements vanish and the $s$–$p$ ones even in $R$, so $A=\alpha(k)\sigma_x$ with real $\alpha$. These matrices commute at different $k$, and $X$ has entries $\pm\bar\alpha$, the zone average of $\alpha$. That average is the $R=0$ term, the on-site dipole. The computed centres are indeed $\pm2.11$ nm.

Unequal centres still matter. With cell phases, $i[H,X]$ is nonzero, and the gradient at $k=0$ is 0.105 eV nm, less than half the full value. The 300 K average of its square is only 7% of the correct one. Now attach the phases $e^{ik(R+x_n)}$, which replace $H$ by $\tilde H=e^{-ikX}He^{ikX}$. Then

$$\partial_k\tilde H=e^{-ikX}\left(\partial_kH+i[H,X]\right)e^{ikX},$$

which is the full velocity in the new basis. The gradient at $k=0$ becomes 0.2205 eV nm, as it should. So the belief does hold for a one-dimensional band group, given maximally localized functions and centre phases.

## Why this escape can close in higher dimensions

In two dimensions there are two matrices, $A_x$ and $A_y$. Within the band group, the projected derivative of a state's coefficients is $D_j=\partial_j-iA_j$, and

$$[D_x,D_y]=-iF,\qquad F=\partial_xA_y-\partial_yA_x-i[A_x,A_y],$$

where $\partial_j$ means $\partial/\partial k_j$. A change of Wannier functions turns $D_j$ into $W^\dagger D_jW$, hence $F$ into $W^\dagger FW$, with unchanged eigenvalues. If centres were the only surviving position elements, both $A_j$ would be constant and diagonal, and $F$ would vanish. A nonzero $F$ therefore forbids removing all off-diagonal elements.

An isolated well with states $s,p_x,p_y$ already shows a nonzero $F$. If $d=\langle s|x|p_x\rangle=\langle s|y|p_y\rangle$, then $[A_x,A_y]$ has the element $d^2$ between $p_x$ and $p_y$. For a periodic square array with potential $-200[\cos(2\pi x/a)+\cos(2\pi y/a)]$ in units of $\hbar^2/2ma^2$, the largest eigenvalue of $F$ at $(k_x,k_y)=(0.7,1.1)/a$ is $0.0087\,a^2$. A sum over remote bands and a product of overlaps around a small loop agree on it. This shows that position elements must survive; a particular transition can still lose its extra term by symmetry.

## When the formula itself needs a correction

Disentangled Wannier spaces are not always invariant under $\mathcal H$. Let $Q$ project out of the space. Then $H_k|u_m\rangle$ has the further part $QH_k|u_m\rangle$, and the product rule gives

$$\hbar v_{nm}=(\partial_kH+i[H,A])_{nm}-\langle\partial_ku_n|QH_k|u_m\rangle-\langle u_n|H_kQ|\partial_ku_m\rangle .$$

Between two exact eigenstates, such as states in a frozen window, both corrections vanish because $QH_k|u\rangle=0$. If one state is not exact they can survive. Adding one trial function to the two minibands gave a missing term of 0.026 eV nm between an exact and an inexact state at $k=0.37\pi/a$. The output labels this the largest missing term, but it is the largest only among such exact–inexact pairs; the diagonal element of the inexact state misses 0.23 eV nm, about nine times more and over half of its true value of 0.41 eV nm.

## The model beside a real superlattice

Real layers depart from the model in ways that change the numbers, though not the identity. At $k=0$, a barrier mass of $0.09\,m_e$ lowers the transition energy of 154 meV by 12 meV and raises $|v_{12}|$ by 5%. Nonparabolicity, estimated with a two-band dispersion and a host gap of 1.4 eV, lowers them by 16 meV and 14%; it is the largest correction to the velocity among those estimated. These two figures indicate size only, because the estimate uses the well's dispersion in the barrier as well and ignores the barrier's larger gap. A two-band model with local band edges and the same gap gives 12 meV and 14%; with a barrier gap of 1.75 to 1.9 eV, which contains both effects, the total lowering is 20 to 23 meV and 9 to 10%. At $10^{11}$ cm⁻² per period the output gives a depolarization shift of 0.24 meV, but that estimate uses the $k=0$ transition only and spreads the polarization evenly over the period. With the actual polarization profile, concentrated in the wells, the shift is about 0.65 meV for the $k=0$ transition, 1.3 meV for the zone-edge one and 0.8 meV for the thermal average, still small beside the transition energy. At 300 K the upper miniband holds about 1% of the lower one's population.

The assumption of well-defined minibands is also easily broken. A scattering time of 0.1 ps, a rough value, broadens levels by 6.6 meV, against a lower miniband width of 8.0 meV. A field of 6.7 kV/cm drops that whole width across one period. Under such conditions the $k$-resolved values lose their sharp meaning, but the on-site dipole between the Wannier functions is unchanged, and the gradient still omits it. The actual states can spread over several wells, so the dipole of a single transition may differ from this on-site value. The numerical output follows.

## Numbers as computed

```
well, barrier, period: 8.0, 4.0, 12.0 nm
barrier height 0.25 eV, grading 0.3 nm
well mass 0.067 m_e; hbar^2/2m = 0.5687 eV nm^2
miniband 1 at k=0, edge: 0.0423, 0.0503 eV
miniband 2 at k=0, edge: 0.1964, 0.1534 eV
widths of minibands 1, 2: 8.0, 43.0 meV
gap between minibands 2 and 3: 99.3 meV
on-site |<s|x|p>|: 2.1122 nm
next-cell |<0s|x|1p>|: 0.1573 nm
next-cell |<0s|H|1p>|: 5.611 meV
largest error, full formula: 5.2e-13 eV nm
largest error, gradient only: 0.3900 eV nm
hbar*v12 in eV nm; signs relative to the full value
k = 0.0 pi/a: E2-E1 = 0.1541 eV, full = 0.2205
  s,p functions: gradient -0.1714, position +0.3918
  s,p gradient + on-site position only: 0.1542
  max. localized gradient: cell phases 0.1051, centre phases 0.2205
k = 0.5 pi/a: E2-E1 = 0.1256 eV, full = 0.2551
  s,p functions: gradient -0.0012, position +0.2563
  s,p gradient + on-site position only: 0.2640
  max. localized gradient: cell phases 0.0102, centre phases 0.2551
k = 1.0 pi/a: E2-E1 = 0.1031 eV, full = 0.3054
  s,p functions: gradient +0.1139, position +0.1915
  s,p gradient + on-site position only: 0.3317
  max. localized gradient: cell phases 0.0876, centre phases 0.3054
full |v12| at k=0: 3.350e+07 cm/s
max. localized centres: -2.1122, +2.1122 nm
total spread s,p / max. localized: 18.0863 / 9.0579 nm^2
sum of off-diagonal |x|^2 for s,p: 9.0284 nm^2
300 K mean |hbar v12|^2, full: 0.06623 eV^2 nm^2
  gradient/full, s,p functions: 0.1522
  gradient/full, max. localized, cell phases: 0.0724
20 nm barrier: full 0.2643, gap*dipole 0.2643 eV nm
20 nm barrier: |gradient|/|full| = 1.46e-03
non-invariant space, largest missing term: 0.0256 eV nm
2D s,px,py curvature: 0.00869 a^2 (remote-band sum), 0.00869 a^2 (loop)
neglected effects, at k=0 where a wavevector is needed
  mass jump (barrier mass 0.09 m_e): E2-E1 -12.4 meV, |v12| +4.6 %
  nonparabolic (host gap 1.4 eV): E2-E1 -15.6 meV, |v12| -14.1 %
  miniband 2/1 population at 300 K: 8.54e-03
  oscillator strength 1-2 (mass m_well): 0.5545
  depolarization shift at 1e+11 cm^-2 per period, eps 13: 0.24 meV
  broadening hbar/tau at 0.1 ps: 6.6 meV
  field with drop per period = width 1: 6.7 kV/cm
```
